SPACE-CHARGE-LIMITED CURRENT WITH A POOLE–FRENKEL MOBILITY: LIMITS AND SCALING

1. The model

A planar insulating film fills 0 < x < L. Positive carriers enter at x = 0 and leave at x = L under a voltage V. For electrons, the same equations hold for magnitudes. The premises are:

– steady state at a fixed temperature T;
– drift current alone, with no diffusion;
– no charge in the film except injected charge, part of which may sit in shallow traps;
– an injecting contact that holds E(0) = 0;
– an effective mobility, averaged over mobile and trapped charge, μ(E) = μ0 exp(γ√E).

With ρ the total injected charge density and ε the absolute permittivity,

J = ρ μ E and dE/dx = ρ/ε, so J dx = ε μ(E) E dE.

Pause. One integration of this line gives JL. What must you multiply by first to obtain JV?

Multiply by E, because V = ∫ E dx. Writing E_L for the field at x = L,

JL = ε ∫ μ E dE (1)
JV = ε ∫ μ E² dE (2)

with both integrals running from 0 to E_L.

2. What dimensions settle

ε and μ0 enter (1) and (2) as the product εμ0, with unit A·m/V². The unit of γ is (m/V)^(1/2). The five quantities J, εμ0, V, L and γ involve three independent units (A, V, m), which leaves two dimensionless groups.

Pause. Build one group from J and one from γ.

They are J L³/(εμ0V²) and

g = γ√(V/L).

The current therefore has the form

J = J0 θ(g), with J0 = (9/8) εμ0 V²/L³.

The factor 9/8 is chosen so that θ(0) = 1, which section 4 confirms. Define k(g) by θ = exp(k g). Then

J = (9/8) εμ0 (V²/L³) exp[k γ√(V/L)].

What remains is to find how k depends on g.

3. The solution in parametric form

Substitute u = γ√E and let s = γ√E_L. Equations (1) and (2) become

JL = (2εμ0/γ⁴) P(s), P = ∫ u³ eᵘ du = eˢ(s³ − 3s² + 6s − 6) + 6
JV = (2εμ0/γ⁶) Q(s), Q = ∫ u⁵ eᵘ du = eˢ(s⁵ − 5s⁴ + 20s³ − 60s² + 120s − 120) + 120

with u running from 0 to s. Dividing the second by the first gives g² = Q/P, and dividing J by J0 gives

θ = 16P/(9g⁴) = 16P³/(9Q²).

Each s thus yields one pair (g, θ).

To see that g rises with s, put u = st. Then g²/s² = w, where w is the mean of t² on 0 < t < 1 with weight t³ exp(st). Its derivative dw/ds is the covariance of t² and t under that weight. Both functions increase, so the covariance is positive. Hence w rises with s, from 2/3 at s = 0 towards 1 as s → ∞, and g rises too.

4. Small g: low voltage, thick film or small γ

Expand the exponentials under the integrals:

P = (s⁴/4)(1 + 4s/5 + s²/3 + …)
Q = (s⁶/6)(1 + 6s/7 + 3s²/8 + …)

Pause. Which power of s will lead in ln θ?

The prefactors cancel, since (16/9)(1/64)(36) = 1. This confirms θ(0) = 1, and the first power leads:

ln θ = (24/35)s + (11/70)²s² + …

From g² = Q/P,

g = √(2/3) s (1 + s/35 + …), so s = √(3/2) g [1 − √(3/2) g/35 + …].

Inserting this, the second-order terms combine to (3/2)(121 − 96)/70² = 3/392. Therefore

k = κ + (3/392) g + …, κ = (24/35)√(3/2) = 0.840.

The first correction to the current is J ≈ J0(1 + κg). At fixed L it adds a term proportional to V^(5/2) to the V² law.

5. Large g: high voltage, thin film or large γ

Now the terms carrying eˢ dominate:

P ≈ eˢ s³(1 − 3/s + 6/s² − …)
Q/P = s² − 2s + 8 + …

It follows that g = s − 1 + 7/(2s) + …, or s = g + 1 − 7/(2g) + ….

Pause. The leading term of ln θ is g. Is the next one a constant or a logarithm?

It is a logarithm. In ln θ = ln(16/9) + ln P − 4 ln g, the factor s³ supplies 3 ln g, and −ln g survives:

ln θ = g − ln g + ln(16e/9) − 7/(2g) + …

Here e is the base of natural logarithms. Dividing by g,

k = 1 − [ln g − ln(16e/9)]/g − 7/(2g²) + …

So k tends to 1, and its distance from 1 shrinks as (ln g)/g. This is slow: k = 0.95 is reached at g = 47.0.

The leading current is

J ≈ 2e εμ0 (V²/L³) exp(g)/g = (2e εμ0/γ) V^(3/2) L^(−5/2) exp[γ√(V/L)].

The power of V in front of the exponential has dropped from 2 to 3/2.

6. The local exponent

Let m = d ln J/d ln V at fixed L. Differentiating (1) and (2) with respect to E_L gives d(JV) = E_L L dJ.

Pause. Expand the left side and solve for m before reading on.

V dJ + J dV = L E_L dJ, hence

m = V/(L E_L − V) = g²/(s² − g²) = w/(1 − w).

Since w rises from 2/3 towards 1, m rises from 2 without bound. Its limiting forms are

small g: m = 2 + κg/2 + …
large g: m = g/2 + 3/2 + …

The same relation gives the exit field, E_L = (V/L)(1 + 1/m). The field at the exit therefore falls from 3/2 of the mean field towards the mean field itself as g grows.

7. Every parameter in turn

To follow T and ε, a rule for γ is needed. Take a carrier bound to a Coulomb centre of opposite charge, with potential energy −q²/(4πεr) − qEr along the field. The maximum lies at r = √[q/(4πεE)], and the barrier is lowered by q√[qE/(πε)]. Dividing by k_BT,

γ = [q/(k_BT)] √[q/(πε)].

The model uses one ε for the barrier and for the space charge, and it holds μ0 fixed when T or ε changes.

Pause. Raising ε raises J0 but lowers γ. Which effect wins?

Since d ln θ/d ln g = 2(m − 2) and g ∝ ε^(−1/2), the exponent for ε is 1 − (m − 2) = 3 − m. The answer changes at m = 3. The exponents d ln J/d ln(parameter), the other parameters being fixed, are:

Parameter | exponent | small g | large g
V | m | 2 + κg/2 | g/2 + 3/2
L | −(m + 1) | −3 − κg/2 | −g/2 − 5/2
μ0 | 1 | 1 | 1
γ, at fixed ε | 2(m − 2) | κg | g − 1
T, through γ | −2(m − 2) | −κg | 1 − g
ε, including γ | 3 − m | 1 − κg/2 | 3/2 − g/2

The row for L follows from (1), which makes JL a function of V/L at fixed material parameters.

8. Where the crossovers lie

Both θ and m increase with g, so each condition below picks out one value of g.

(a) The current is e times J0: ln θ = 1, at g = 1.18.

(b) The permittivity exponent changes sign: m = 3, at g = 2.30. At fixed V, L and T, the current as a function of ε has its minimum here.

(c) The voltage exponent has doubled: m = 4.

Pause. Condition (c) requires Q/P = (4/5)s². Can it be solved without a computer?

Integrate Q by parts twice: Q = eˢ s⁴(s − 5) + 20P. At s = 5 this gives Q = 20P, and (4/5)·25 = 20 as well. So m = 4 at g = √20, that is, at a mean field V/L = 20/γ² and an exit field E_L = 25/γ².

9. Numbers for a model evaporated SiO film

The film is a model. Its relative permittivity 4, its zero-field effective mobility μ0 = 10⁻¹¹ cm²/(V s) and its thickness L = 1000 nm are assumed. At T = 300 K, the rule of section 7 gives a field scale 1/γ² = 4640 V/cm. The crossovers then fall at

(a) V = 0.645 V
(b) V = 2.44 V
(c) V = 9.28 V

Pause. If L is doubled, what happens to these voltages?

They double, because each crossover fixes V/L. Conversely, at 10 V crossover (c) lies at a thickness of 1080 nm, and thinner films have m > 4.

For each voltage, solve Q/P = g² for s, then evaluate k, m and J. The last column is the current predicted with a constant k = 0.89, divided by the current of the full solution.

V (V) | g | k | m | J (A/cm²) | ratio
0.1 | 0.464 | 0.843 | 2.20 | 5.89 × 10⁻¹⁴ | 1.02
1 | 1.47 | 0.851 | 2.63 | 1.39 × 10⁻¹¹ | 1.06
10 | 4.64 | 0.870 | 4.08 | 2.26 × 10⁻⁸ | 1.10
100 | 14.7 | 0.909 | 8.95 | 0.0247 | 0.760

The two expansions can be checked against this table. At 0.1 V the small-g form gives k = 0.843, beside 0.843 in the table. At 100 V the large-g form, including its 1/g² term, gives 0.908, beside 0.909.

The constant 0.89 is an interpolating value between κ and 1. The full k equals it at g = 8.84, which is V = 36.2 V for this film. The constant-k formula overestimates J in the first three rows and underestimates it in the last.

Pause. At 1 V and at 10 V, would a slightly larger ε raise or lower the current?

At 1 V, m < 3 and the current rises. At 10 V, m > 3 and it falls: the weaker barrier lowering outweighs the larger space charge that the film can hold.